# Why semilocal errors need not cancel in Si/SiO2 valence offsets: verification in Python

```python
"""
Result under test: a correct density and a correct electrostatic lineup do not
make Kohn-Sham (KS) valence offsets correct. With E_v a valence edge,
    VBO_QP = VBO_KS + delta(narrow) - delta(wide),
and the wide-gap, weakly screened side has the more negative delta.

Model: half-filled dimerised rings with
    H = -sum t_b (c+ c + h.c.) + 1/2 sum V_ij (n_i - 1)(n_j - 1).
Particle-hole symmetry makes every site density 1, so any semilocal
exchange-correlation potential is one constant; the common midgap is zero.
t_strong, t_weak: alternating hoppings; V(d) = U 2**(-d), d in sites.
Sigma_x, Sigma_c: exchange and correlation self-energies, with the constant
KS potential already subtracted. W: RPA screened interaction.
All energies are in eV.
"""
import itertools
import numpy as np
from scipy.sparse import coo_matrix, diags, identity, kron
from scipy.sparse.linalg import eigsh

U = 4.0
CHAINS = {"narrow": (2.5, 2.0), "wide": (4.0, 1.0)}


def bulk_bonds(name, cells):
    return np.tile(CHAINS[name], cells)


def ring_hamiltonian(bonds):
    """The boundary sign keeps the band-edge wave vector in every ring."""
    n = len(bonds)
    h = np.zeros((n, n))
    for b, t in enumerate(bonds):
        sign = -1.0 if (b == n - 1 and (n // 2) % 2 == 1) else 1.0
        j = (b + 1) % n
        h[b, j] = h[j, b] = -t * sign
    return h


def interaction(n, strength=U):
    d = np.abs(np.subtract.outer(np.arange(n), np.arange(n)))
    return strength * 2.0 ** (-np.minimum(d, n - d))


class GW:
    """One-shot GW with the full set of RPA excitations."""

    def __init__(self, bonds):
        n = len(bonds)
        self.nocc = n // 2
        self.v = interaction(n)
        self.eps, self.phi = np.linalg.eigh(ring_hamiltonian(bonds))
        occ, emp = self.phi[:, :self.nocc], self.phi[:, self.nocc:]
        self.rho = occ @ occ.T                      # one spin
        pair = np.einsum("xi,xa->iax", occ, emp).reshape(-1, n)
        gap = (self.eps[None, self.nocc:]
               - self.eps[:self.nocc, None]).ravel()
        root = np.sqrt(gap)
        scaled = root[:, None] * pair
        matrix = 4.0 * scaled @ self.v @ scaled.T
        matrix[np.diag_indices_from(matrix)] += gap**2
        omega2, z = np.linalg.eigh(matrix)
        assert omega2[0] > 0
        self.omega = np.sqrt(omega2)
        trans = np.sqrt(2.0) * (z.T @ scaled) / np.sqrt(self.omega)[:, None]
        self.w = trans @ self.v                     # excitation potentials
        self.chi0 = -4.0 * pair.T @ (pair / gap[:, None])
        self.sigma_x = -self.rho * self.v + 0.5 * U * np.eye(n)
        self.static_w = self.v - 2.0 * self.w.T @ (
            self.w / self.omega[:, None])

    def denominators(self, energy):
        side = np.where(np.arange(len(self.eps)) < self.nocc, 1.0, -1.0)
        return (energy - self.eps[:, None]
                + side[:, None] * self.omega[None, :])

    def edge(self):
        """KS edge, exchange part, correlation part at the root, QP edge."""
        f = self.phi[:, self.nocc - 1]
        e0 = self.eps[self.nocc - 1]
        x = f @ self.sigma_x @ f
        coupling = (self.phi * f[:, None]).T @ self.w.T
        energy = e0 + x
        for _ in range(300):
            c = np.sum(coupling**2 / self.denominators(energy))
            new = e0 + x + c
            if abs(new - energy) < 1e-11:
                break
            energy = 0.5 * (energy + new)
        assert abs(new - energy) < 1e-9
        return e0, x, c, new

    def bond_sigma(self, i, j):
        """Self-energy element between two sites at the midgap energy."""
        weights = (self.w[:, i] * self.w[:, j])[None, :]
        per_state = np.sum(weights / self.denominators(0.0), axis=1)
        return self.sigma_x[i, j] + np.sum(
            self.phi[i] * self.phi[j] * per_state)


def exchange_formula(name):
    """Infinite-chain edge exchange from Fourier coefficients."""
    ts, tw = CHAINS[name]
    k = 2 * np.pi * (np.arange(4000) + 0.5) / 4000
    phase = ts + tw * np.exp(1j * k)
    phase /= np.abs(phase)
    total = 0.0
    for m in range(-20, 22):
        coefficient = np.mean(np.exp(-1j * m * k) * phase).real
        total -= 0.5 * (-1)**m * U * 2.0**(-abs(2 * m - 1)) * coefficient
    return total


def spin_sector(h, count):
    """Occupations and hopping matrix for electrons of one spin."""
    n = len(h)
    states = list(itertools.combinations(range(n), count))
    index = {s: q for q, s in enumerate(states)}
    occupation = np.zeros((len(states), n))
    rows, cols, values = [], [], []
    for q, s in enumerate(states):
        occupation[q, list(s)] = 1
        for j in s:
            for i in np.nonzero(h[:, j])[0]:
                if i in s:
                    continue
                lo, hi = min(i, j), max(i, j)
                crossed = sum(lo < p < hi for p in s)
                target = tuple(sorted([p for p in s if p != j] + [int(i)]))
                rows.append(index[target])
                cols.append(q)
                values.append(h[i, j] * (-1)**crossed)
    size = len(states)
    return occupation, coo_matrix((values, (rows, cols)),
                                  shape=(size, size)).tocsr()


def exact_ground(bonds, nup, ndown, strength=U):
    """Many-electron ground energy and site densities."""
    h = ring_hamiltonian(bonds)
    v = interaction(len(h), strength)
    ou, tu = spin_sector(h, nup)
    od, td = spin_sector(h, ndown)
    charge = ou[:, None, :] + od[None, :, :] - 1.0
    potential = 0.5 * np.sum((charge @ v) * charge, axis=2).ravel()
    many = (kron(tu, identity(len(od))) + kron(identity(len(ou)), td)
            + diags(potential)).tocsr()
    start = np.random.default_rng(7).normal(size=many.shape[0])
    energy, vector = eigsh(many, k=1, which="SA", v0=start, tol=1e-10)
    probability = (vector[:, 0]**2).reshape(len(ou), len(od))
    density = probability.sum(axis=1) @ ou + probability.sum(axis=0) @ od
    return energy[0], density


# Bulk rings: edges, size convergence, exchange formula and screening.
bulk, result, smaller, x_infinite = {}, {}, {}, {}
for name in CHAINS:
    bulk[name] = GW(bulk_bonds(name, 40))
    result[name] = bulk[name].edge()
    smaller[name] = GW(bulk_bonds(name, 28)).edge()[3]
    x_infinite[name] = exchange_formula(name)
    assert abs(result[name][1] - x_infinite[name]) < 2e-3
    assert abs(result[name][3] - smaller[name]) < 0.02
    g = bulk[name]
    dyson_w = np.linalg.solve(np.eye(80) - g.v @ g.chi0, g.v)
    assert np.max(np.abs(dyson_w - g.static_w)) < 1e-7

shift = {name: result[name][3] - result[name][0] for name in CHAINS}
vbo_ks = result["narrow"][0] - result["wide"][0]
vbo_gw = result["narrow"][3] - result["wide"][3]
assert shift["wide"] < 1.5 * shift["narrow"] < 0
assert vbo_gw > vbo_ks

# Static COHSEX shifts, with the screened interactions exchanged.
cohsex = {}
for bands in CHAINS:
    g = bulk[bands]
    f = g.phi[:, g.nocc - 1]
    for screen in CHAINS:
        w = bulk[screen].static_w
        sigma = -g.rho * w + 0.5 * np.diag(np.diag(w))
        cohsex[bands, screen] = f @ sigma @ f
for bands in CHAINS:
    assert cohsex[bands, "wide"] < cohsex[bands, "narrow"]
for screen in CHAINS:
    assert cohsex["wide", screen] < cohsex["narrow", screen]

# Junction: uniform density and return of the self-energy to bulk values.
junction = GW(np.concatenate([bulk_bonds("narrow", 20),
                              bulk_bonds("wide", 20)]))
density_error = np.max(np.abs(2 * np.diag(junction.rho) - 1))
assert density_error < 1e-9
bond_pairs = {}
for name, site in (("narrow", 20), ("wide", 60)):
    for label, i in (("strong", site), ("weak", site + 1)):
        pair = (junction.bond_sigma(i, i + 1),
                bulk[name].bond_sigma(i, i + 1))
        bond_pairs[name, label] = pair
        assert abs(pair[0] - pair[1]) < 0.02

# Exact many-electron edges at equal finite size.
exact, small_gw, small_ks = {}, {}, {}
for name in CHAINS:
    bonds = bulk_bonds(name, 5)
    neutral, density = exact_ground(bonds, 5, 5)
    removed, _ = exact_ground(bonds, 4, 5)
    added, _ = exact_ground(bonds, 6, 5)
    assert abs(added - removed) < 1e-7
    assert np.max(np.abs(density - 1)) < 1e-6
    exact[name] = neutral - removed
    small_ks[name], _, _, small_gw[name] = GW(bonds).edge()
    free = (exact_ground(bonds, 5, 5, 0.0)[0]
            - exact_ground(bonds, 4, 5, 0.0)[0])
    assert abs(free - small_ks[name]) < 1e-7
    assert (abs(small_gw[name] - exact[name])
            < 0.5 * abs(small_ks[name] - exact[name]))

small_vbo = [e["narrow"] - e["wide"] for e in (small_ks, small_gw, exact)]
assert small_vbo[2] > small_vbo[0]
assert abs(small_vbo[1] - small_vbo[2]) < 0.5 * abs(
    small_vbo[0] - small_vbo[2])
mixed = np.concatenate([bulk_bonds("narrow", 3), bulk_bonds("wide", 2)])
_, mixed_density = exact_ground(mixed, 5, 5)
mixed_error = np.max(np.abs(mixed_density - 1))
assert mixed_error < 1e-6

print(f"on-site interaction U = {U:.1f} eV; V halves per site")
for name, (ts, tw) in CHAINS.items():
    e0, x, c, eqp = result[name]
    g = bulk[name]
    print(f"{name}: hoppings = {ts:.1f}, {tw:.1f} eV")
    print(f"{name}: KS gap = {-2*e0:.3f} eV; G0W0 gap = {-2*eqp:.3f} eV")
    print(f"{name}: KS edge = {e0:.3f} eV; G0W0 edge = {eqp:.3f} eV")
    print(f"{name}: Sigma_x = {x:.3f} eV; Sigma_c = {c:.3f} eV")
    print(f"{name}: infinite-chain Sigma_x = {x_infinite[name]:.3f} eV")
    print(f"{name}: edge shift = {shift[name]:.3f} eV")
    print(f"{name}: 56-site G0W0 edge = {smaller[name]:.3f} eV")
    print(f"{name}: static W on site = {g.static_w[0, 0]:.3f} eV")
    print(f"{name}: static W strong, weak bond = "
          f"{g.static_w[0, 1]:.3f}, {g.static_w[1, 2]:.3f} eV")
print(f"bulk valence offset, KS = {vbo_ks:.3f} eV")
print(f"bulk valence offset, G0W0 = {vbo_gw:.3f} eV")
print(f"offset correction = {vbo_gw - vbo_ks:.3f} eV")
print(f"ratio of edge shifts, wide/narrow = "
      f"{shift['wide']/shift['narrow']:.2f}")
for (bands, screen), value in cohsex.items():
    print(f"COHSEX shift, {bands} bands with {screen} W = {value:.3f} eV")
for (name, label), (inside, reference) in bond_pairs.items():
    print(f"{name} {label}-bond Sigma: junction = {inside:.4f} eV, "
          f"bulk = {reference:.4f} eV")
print(f"junction KS density error = {density_error:.1e} electrons/site")
print(f"small junction exact density error = {mixed_error:.1e} electrons/site")
for name in CHAINS:
    print(f"10-site {name} edge: KS = {small_ks[name]:.3f}, "
          f"G0W0 = {small_gw[name]:.3f}, exact = {exact[name]:.3f} eV")
print(f"10-site offset: KS = {small_vbo[0]:.3f}, "
      f"G0W0 = {small_vbo[1]:.3f}, exact = {small_vbo[2]:.3f} eV")
print("every check passed")
```

Output:

```
on-site interaction U = 4.0 eV; V halves per site
narrow: hoppings = 2.5, 2.0 eV
narrow: KS gap = 1.000 eV; G0W0 gap = 1.800 eV
narrow: KS edge = -0.500 eV; G0W0 edge = -0.900 eV
narrow: Sigma_x = -0.424 eV; Sigma_c = 0.024 eV
narrow: infinite-chain Sigma_x = -0.424 eV
narrow: edge shift = -0.400 eV
narrow: 56-site G0W0 edge = -0.901 eV
narrow: static W on site = 2.722 eV
narrow: static W strong, weak bond = 1.527, 1.155 eV
wide: hoppings = 4.0, 1.0 eV
wide: KS gap = 6.000 eV; G0W0 gap = 7.865 eV
wide: KS edge = -3.000 eV; G0W0 edge = -3.932 eV
wide: Sigma_x = -0.888 eV; Sigma_c = -0.044 eV
wide: infinite-chain Sigma_x = -0.888 eV
wide: edge shift = -0.932 eV
wide: 56-site G0W0 edge = -3.932 eV
wide: static W on site = 3.519 eV
wide: static W strong, weak bond = 2.193, 1.635 eV
bulk valence offset, KS = 2.500 eV
bulk valence offset, G0W0 = 3.032 eV
offset correction = 0.532 eV
ratio of edge shifts, wide/narrow = 2.33
COHSEX shift, narrow bands with narrow W = -0.485 eV
COHSEX shift, narrow bands with wide W = -0.617 eV
COHSEX shift, wide bands with narrow W = -0.720 eV
COHSEX shift, wide bands with wide W = -1.018 eV
narrow strong-bond Sigma: junction = -0.7287 eV, bulk = -0.7284 eV
narrow weak-bond Sigma: junction = -0.3707 eV, bulk = -0.3707 eV
wide strong-bond Sigma: junction = -1.0537 eV, bulk = -1.0537 eV
wide weak-bond Sigma: junction = -0.1147 eV, bulk = -0.1147 eV
junction KS density error = 1.1e-15 electrons/site
small junction exact density error = 8.3e-13 electrons/site
10-site narrow edge: KS = -0.500, G0W0 = -1.172, exact = -1.205 eV
10-site wide edge: KS = -3.000, G0W0 = -3.938, exact = -3.914 eV
10-site offset: KS = 2.500, G0W0 = 2.766, exact = 2.709 eV
every check passed
```
